# Electron counting and arsenic dimers on the GaAs(001)-(2×4) surface

## What goes wrong with a complete arsenic layer

Cut a gallium arsenide crystal along (001), leave a complete arsenic layer on top, and let neighbouring arsenic atoms pair into dimers. Every surface arsenic atom then has three bonds and one lone-pair orbital, and the surface looks chemically saturated. It is not. In an area of eight surface unit cells, which holds four dimers, the neutral surface lacks four of the electrons needed to fill its bonds and lone pairs. This is a hole density of about \(3.1\times10^{14}\ \mathrm{cm^{-2}}\), and, as long as the dimers stay untilted, the Fermi level lies inside occupied-type bands instead of in a gap.

Removing one dimer in four cures this. The result needs a careful statement, because other arrangements satisfy the same count, and because satisfying it does not prove that a structure is stable.

## The surface and the filling rule

In the bulk each atom has four tetrahedral bonds. Seen along [001], two point up and two point down. The top layer contains As atoms, and the layer below contains Ga atoms.

Take a surface cell two spacings long in the direction along which As atoms pair, and \(N\) spacings long in the perpendicular direction. This is a 2×\(N\) cell. It has \(2N\) sites in each atomic layer. Assume that

- the Ga layer is complete, with \(2N\) atoms;
- \(D\) As dimers lie on it, with \(D\le N\), and nothing else;
- no Ga-Ga bonds form;
- the surface is neutral and undoped.

The filling rule is that every bond holds two electrons, every As dangling orbital holds two, and every Ga dangling orbital is empty. A surface that obeys it is called closed-shell here.

The rule follows the orbital energies. A tetrahedral hybrid contains one quarter \(s\) and three quarters \(p\) character, so its energy is

\[
\epsilon_h=\frac{\epsilon_s+3\epsilon_p}{4}.
\]

With the round model levels used below, \(\epsilon_s=-11.5\) and \(\epsilon_p=-5.7\) eV for Ga, and \(-18.9\) and \(-9.0\) eV for As,

\[
\epsilon_h^{\rm Ga}=\frac{-11.5-17.1}{4}\approx-7.2\ \mathrm{eV},\qquad
\epsilon_h^{\rm As}=\frac{-18.9-27.0}{4}\approx-11.5\ \mathrm{eV}.
\]

An electron therefore lowers its energy by moving from a Ga dangling hybrid to an As one. Coupling to the neighbouring bonds shifts both levels, so this estimate gives the direction of transfer, not the surface gap.

## How many electrons each orbital brings

Ga has three valence electrons and As has five. The four bonds of a bulk atom are equivalent, so its electrons are divided equally among four orbitals:

\[
q_{\rm Ga}=\frac34,\qquad q_{\rm As}=\frac54 .
\]

A bulk bond receives \(3/4+5/4=2\) electrons, as it should. These shares are a means of bookkeeping. They are not the charges found on the atoms.

A neutral slab with equal ends fixes each share separately. Let it have \(n+1\) Ga layers and \(n\) As layers, with one atom per layer in the cell. It has \(2n\) interfaces between layers and two bonds per interface, hence \(4n\) bonds, which hold \(8n\) electrons. The atoms supply

\[
3(n+1)+5n=8n+3 .
\]

Three electrons are left for the four broken Ga orbitals, two at each end, which gives \(3/4\) each. Exchanging the elements gives \(5(n+1)+3n=8n+5\), and thus \(5/4\) for each broken As orbital. Counting the bands below the gap in such slabs, with the broken orbitals removed, gives the same two values, 0.75 and 1.25.

Since each interior bond balances by itself, only the surface region has to be counted.

## Supply and demand for \(D\) dimers

**Supply.** There are \(2D\) top As atoms with five electrons each, which gives \(10D\). Each of the \(2N\) Ga atoms has two upward orbitals, each bringing \(3/4\). The total is

\[
S=10D+2N\cdot2\cdot\frac34=10D+3N .
\]

**Demand.** Each As atom uses two orbitals for bonds to Ga, one for the dimer bond and one for its lone pair. A dimer therefore needs

\[
\underbrace{4\cdot2}_{\text{bonds to Ga}}
+\underbrace{2}_{\text{dimer bond}}
+\underbrace{2\cdot2}_{\text{lone pairs}}=14
\]

electrons. Ga orbitals without an As partner need none, so the demand is \(R=14D\).

Define the excess \(X\) as supply minus demand:

\[
X=S-R=10D+3N-14D=3N-4D .
\]

Positive \(X\) means electrons left over once every bond and As lone pair is full. They must enter orbitals that the rule leaves empty. Negative \(X\) means holes.

The neutral surface is closed-shell if and only if \(X=0\), that is,

\[
4D=3N .
\]

The left side is divisible by 4, so \(3N\) must be too. Since 3 and 4 have no common factor, \(N\) itself must be divisible by 4. Writing \(N=4m\) gives \(D=3m\), with \(m\) a positive integer. The shortest cell has

\[
N=4,\qquad D=3 .
\]

Within the stated class, a 2×4 cell needs three dimers and one missing dimer. Its supply is \(30+12=42\) electrons and its demand is \(3\cdot14=42\).

Longer cells with \(m>1\) satisfy the same condition. The count fixes the mean coverage at three quarters of a layer. It does not say how the missing dimers are ordered in a longer cell, although, as shown below, the order decides whether the bands follow the count.

## The same balance, feature by feature

For other structures it helps to find the excess of each local feature. Add the shares of its orbitals and subtract the electrons it must hold:

- a Ga-As bond: \(3/4+5/4-2=0\);
- an As-As bond: \(5/4+5/4-2=+1/2\);
- a Ga-Ga bond: \(3/4+3/4-2=-1/2\);
- an empty Ga dangling orbital: \(3/4-0=+3/4\);
- a filled As dangling orbital: \(5/4-2=-3/4\).

Let \(g\) and \(h\) be the numbers of Ga and As dangling orbitals, and let \(b_{\rm AsAs}\) and \(b_{\rm GaGa}\) be the numbers of like-atom bonds. Summing the features gives

\[
X=\frac34(g-h)+\frac12\left(b_{\rm AsAs}-b_{\rm GaGa}\right).
\]

For \(D\) dimers on complete Ga, \(4D\) of the \(4N\) upward Ga orbitals are bonded. Thus \(g=4(N-D)\), \(h=2D\), \(b_{\rm AsAs}=D\) and \(b_{\rm GaGa}=0\). Substitution returns the earlier result:

\[
X=3(N-D)-\frac32D+\frac12D=3N-4D .
\]

With three dimers in a 2×4 cell, \(g=4\) and \(h=6\), so

\[
X=\frac34(4-6)+\frac12\cdot3=-\frac32+\frac32=0 .
\]

The six lone pairs need 4.5 electrons beyond their own shares. The four Ga orbitals beside the missing dimer give 3, and the three dimer bonds give 1.5. The missing dimer is therefore a source of electrons as well as a gap in the row.

## Three dimers do not define a unique structure

The arrangement with three dimers in the top layer is called beta. A second structure, beta2, has two top dimers. These two are neighbours, and a trench separates each such pair from the next. Two Ga atoms are also missing from the trench, and the two As atoms exposed below form a third dimer.

Six Ga atoms remain in the second layer, with twelve upward orbitals. The four top As atoms use eight, which leaves \(g=4\). Removing the two Ga atoms breaks four bonds to the layer below, two on each of two As atoms. Each of these atoms uses one broken orbital for the trench dimer and keeps one lone pair. Hence \(h=4+2=6\) and \(b_{\rm AsAs}=3\), the same numbers as for beta, and \(X=0\).

Three dimers are not necessary once Ga-Ga bonds are allowed. Two dimers on a complete Ga layer have \(X=12-8=+4\). Forming a Ga-Ga bond removes two Ga dangling orbitals and adds one like-atom bond:

\[
\Delta X=-2\cdot\frac34-\frac12=-2 .
\]

Two such bonds bring \(X\) from \(+4\) to zero. This is the alpha structure.

Nor is the number three sufficient without the other conditions. If one Ga-Ga bond were added to the beta structure, the same \(\Delta X\) would give \(X=-2\). What must balance is the whole set of bonds and dangling orbitals.

## A second case: other compound valences

Suppose that the cation has \(v\) valence electrons and the anion \(8-v\), with the same geometry and filling rule. The cation share is \(v/4\), so the \(4N\) upward orbitals supply \(vN\). The \(2D\) anions supply \(2(8-v)D\), and each dimer again needs 14 electrons:

\[
X=vN+(16-2v)D-14D=vN-2(v-1)D .
\]

For \(v>1\), setting \(X=0\) gives

\[
\frac DN=\frac{v}{2(v-1)} .
\]

For \(v=3\) this is \(3/4\). For \(v=2\), a II-VI compound, it is 1: a complete dimer layer balances, and no missing dimer is needed. For \(v=1\), \(X=N\) whatever the dimer number, so this class has no closed-shell member. The missing dimer on GaAs is thus tied to the valences 3 and 5, and not to dimer formation alone.

## From the count to the bands

Counting assigns electrons to local orbitals. In a crystal these orbitals form bands, and the count is useful only if a gap separates the bands to be filled from those to be left empty. If it does, each bond and each As lone pair contributes one band below the gap, with room for two electrons of opposite spin. For a slab with \(N_e\) electrons per cell, the required number of electrons is \(N_e-X\). The number of bands below the gap should then be

\[
M=\frac{N_e-X}{2}.
\]

Neutral filling corresponds to \(N_e/2\) bands. The two agree when \(X=0\).

This was tested with an \(sp^3\) tight-binding model of slabs eight atomic layers thick. Bonded atoms at distance \(d\) are coupled by

\[
V=\eta\,\frac{\hbar^2}{m_e d^2},
\]

with \(\eta=-1.32,\ 1.42,\ 2.22,\ -0.63\) for the \(ss\), \(sp\), \(pp\sigma\) and \(pp\pi\) couplings. These values and the atomic levels are fixed inputs of the model. The bottom layer is Ga, and its broken orbitals are removed together with their electron share. The dimer length is set to 0.250 nm, and each Ga atom with three neighbours is moved 0.050 nm towards their plane. These settings are the same for all rows below.

The widest gap was sought within two bands of neutral filling, on nine wavevectors:

| Surface | \(N_e\) | \(X\) | \(M\) found | Gap (eV) |
|---|---:|---:|---:|---:|
| 2×2, 1 dimer | 112 | +2 | 55 | 2.6 |
| 2×3, 2 dimers | 173 | +1 | 86 | 2.2 |
| 2×4, 3 dimers | 234 | 0 | 117 | 1.8 |
| 2×4, 4 dimers | 244 | −4 | 124 | 1.8 |
| 2×4, beta2 | 218 | 0 | 109 | 1.9 |

In every row \(M\) equals \((N_e-X)/2\). For one dimer in a 2×2 cell, \((112-2)/2=55\), while neutral filling needs 56 bands, so two electrons lie above the gap. For four dimers, \((244+4)/2=124\), while neutral filling provides electrons for only 122 bands.

At that filling the four-dimer surface has a gap of \(-0.08\) eV: the top of band 122 lies above the bottom of band 123. More wavevectors can only raise the highest energy of the lower band or reduce the lowest energy of the upper one. The overlap would therefore remain, and this surface, with its untilted dimers, is metallic in the model. The statement depends on the geometry. If one dimer in two is tilted by 13° at fixed bond lengths, a gap of about 0.5 eV opens at neutral filling, because one band per 2×2 cell that the rule counts as filled is left empty. In the model this costs about 0.06 eV of band energy per 2×2 cell, too little to decide the real structure. By the same argument, the positive gaps in the table are upper limits to the model gaps on a finer set of wavevectors.

The 2×2 and 2×3 gaps exceed the model's bulk zone-centre gap of 2.1 eV. This can happen only in a thin slab. As a slab grows thicker, it acquires states ever closer to both bulk band edges, so its gap cannot stay above the bulk value.

In all five rows each Ga atom has at most one dangling orbital. A Ga atom with two can combine them into a state that is half \(s\) and half \(p\), with energy \((\epsilon_s+\epsilon_p)/2=-8.6\) eV before coupling to its neighbours. This is below the \(-7.2\) eV of a single hybrid. If such states are filled, a surface can have a gap at neutral filling even though \(X\ne0\). The table does not include this case, but the same model shows it. Two neighbouring dimers in a 2×4 cell without Ga-Ga bonds have \(X=+4\), yet the widest gap, about 1.1 eV, lies at neutral filling. Conversely, a 2×8 cell with six dimers and two adjacent vacancies has \(X=0\), yet its gap at neutral filling is only about 0.1 eV, and the wide gap of about 1.1 eV lies two bands higher. The condition \(X=0\) therefore gives a wide gap here only when the vacancies are kept apart.

The direction of charge transfer can also be read from the states. With the bands below the gap filled, the three-dimer surface has on average 1.7 electrons in each As dangling hybrid and 0.4 in each Ga one. The bookkeeping shares are 1.25 and 0.75, but the fair reference is the bulk of the same model, whose polar bonds already put 1.35 electrons in each As hybrid and 0.65 in each Ga one. The dangling hybrids move further in the same direction. The occupations are not 2 and 0 because a fixed hybrid is not an eigenstate: it mixes with the neighbouring bonds. The Ga value also depends on the geometry: without the Ga shift it is 0.25. The integer rule counts complete bands, not the charge in one chosen orbital.

## GaAs under growth conditions

The model uses a lattice constant \(a\) set to 0.565 nm. The surface spacing is \(a/\sqrt2=0.3995\) nm, and the 2×4 cell has area

\[
A=8(0.3995\ \mathrm{nm})^2=1.277\ \mathrm{nm^2}.
\]

There are \(1/A=7.83\times10^{13}\) cells per \(\mathrm{cm^2}\). Three dimers per cell give \(2.35\times10^{14}\) dimers per \(\mathrm{cm^2}\). Adding the fourth dimer supplies 10 electrons but creates a demand for 14, so it leaves four holes per cell:

\[
4\times7.83\times10^{13}=3.13\times10^{14}\ \mathrm{cm^{-2}} .
\]

**Doping.** A doped crystal need not have a neutral surface. For n-type material with a rough doping \(n_d=10^{18}\ \mathrm{cm^{-3}}\), band bending \(\phi=0.7\) V and a relative permittivity near 13, set to \(\varepsilon_r=12.9\) in the program, the depletion approximation gives

\[
w=\sqrt{\frac{2\varepsilon_r\varepsilon_0\phi}{e n_d}}=31.6\ \mathrm{nm},
\qquad n_dw=3.16\times10^{12}\ \mathrm{cm^{-2}} .
\]

The surface takes up this charge, which amounts to

\[
\frac{3.16\times10^{12}}{7.83\times10^{13}}=0.040
\]

electrons per cell, or about one electron in 25 cells. This is one percent of the four-electron deficit of the complete dimer layer. A bending of 0.7 V suits mid-gap pinning at room temperature. With the narrower gap at 850 K it is nearer 0.54 V, which gives 0.035 electrons per cell. At this doping the count remains a good guide to the average structure, but it does not say which surface states or defects hold the extra charge.

**Temperature.** At 850 K the thermal energy \(kT\) is 0.0732 eV. With the model gap \(E_g=1.845\) eV, the factor that controls excitation of electron-hole pairs is

\[
e^{-E_g/2kT}=e^{-1.845/0.1464}\approx3\times10^{-6}.
\]

This is a Boltzmann factor, not a carrier density, which also depends on the density of states.

**Geometry and spin-orbit coupling.** If the Ga shift is reduced from 0.050 to 0.030 nm, with the other settings fixed, the three-dimer gap falls from 1.85 to 1.66 eV, or by about 10 percent. With no shift at all it is about 1.2 eV, so the size of the gap depends strongly on the assumed geometry. Going from eight to twelve layers lowers it by 0.01 eV, and it keeps falling slowly, to about 1.82 eV at 24 layers, so the value 1.845 eV is converged in thickness only to about 0.03 eV. Spin-orbit coupling splits the bulk valence edge by roughly 0.34 eV and raises its upper part by one third of this, 0.11 eV. None of these changes closes the model gap.

**The real surface.** The temperature and doping above are rough values within the range used in molecular-beam epitaxy. The arsenic-rich 2×4 surface of real GaAs is generally assigned to beta2, which has the required count but not three dimers in its top layer. The model's bulk gap of 2.1 eV is too large: the measured one is roughly 1.4 eV at room temperature. Putting 1.4 eV in the thermal factor raises it to about \(7\times10^{-5}\), which is still small. The gap narrows on heating, to roughly 1.15 eV at 850 K, which raises the factor further, to about \(4\times10^{-4}\). The model gaps should therefore not be read as predictions for experiment. The neutrality assumption is the one that a doped device breaks, by 0.04 electrons per cell in this example.

## What the count cannot decide

Alpha, beta and beta2 all have \(X=0\), so the count cannot rank them. Their order depends on bond energies, strain, electrostatic interactions and the chemical potential of arsenic, which is set by the growth conditions. Nor does the count forbid a metallic surface, if its other energy gains outweigh the cost of partly filled bands. Steps, vacancies and adsorbed atoms add their own terms to the balance and must be included before the rule is applied to a rough or growing surface.

The remaining values are in the numerical output below.

## Calculated quantities

```
Lattice constant (rough): 0.565 nm
Surface spacing: 0.3995 nm
Bulk bond length: 0.2447 nm
Prescribed dimer length: 0.250 nm
Prescribed threefold-Ga shift: 0.050 nm
Ga s, p levels: -11.5, -5.7 eV
As s, p levels: -18.9, -9.0 eV
Coupling factors ss, sp, pp-sigma, pp-pi: -1.32 1.42 2.22 -0.63
Model bulk gap at zone centre: 2.142 eV
Electron share per Ga orbital: 0.75
Electron share per As orbital: 1.25
Slab results (8 layers; electrons and bands per cell):
2x2, 1 dimer: electrons 112, required 110, X +2
  Ga/As dangling 4/2, As-As bonds 1
  bands below gap 55, gap 2.614 eV
2x3, 2 dimers: electrons 173, required 172, X +1
  Ga/As dangling 4/4, As-As bonds 2
  bands below gap 86, gap 2.189 eV
2x4, 3 dimers: electrons 234, required 234, X +0
  Ga/As dangling 4/6, As-As bonds 3
  bands below gap 117, gap 1.845 eV
2x4, 4 dimers: electrons 244, required 248, X -4
  Ga/As dangling 0/8, As-As bonds 4
  bands below gap 124, gap 1.768 eV
2x4 beta2: electrons 218, required 218, X +0
  Ga/As dangling 4/6, As-As bonds 3
  bands below gap 109, gap 1.879 eV
4 dimers, gap at neutral filling: -0.081 eV
Alpha, X without Ga-Ga bonds: +4 electrons
Alpha, X with 2 Ga-Ga bonds: +0 electrons
3 dimers, As dangling occupation: 1.715
3 dimers, Ga dangling occupation: 0.422
3 dimers, gap with Ga shift 0.030 nm: 1.657 eV
3 dimers, gap with 12 layers: 1.835 eV
2x4 cell area: 1.2769 nm^2
2x4 cell density: 7.831e+13 cm^-2
Dimer density at 3 per cell: 2.349e+14 cm^-2
Hole density at 4 per cell: 3.133e+14 cm^-2
Temperature (rough): 850 K
Thermal energy: 0.0732 eV
Thermal factor exp(-gap/2kT): 3.39e-06
Doping (rough): 1.0e+18 cm^-3
Band bending (rough): 0.70 V
Relative permittivity (rough): 12.9
Depletion width: 31.6 nm
Depletion charge: 3.16e+12 electrons/cm^2
Depletion charge per cell: 0.0403 electrons
Spin-orbit splitting (rough): 0.34 eV
Valence-edge shift, one third: 0.113 eV
```
